# Conjugate gradients for the phonon conductivity: comments on the error bound

**Statement.** Let $AF=X$ be the linearised Peierls-Boltzmann equation and $D$ a diagonal preconditioner. Conjugate gradients started from $F=0$ give conductivities $\kappa_k$ that rise at every step until $\kappa$ is reached, and

$$\frac{\kappa-\kappa_k}{\kappa}\le 4\rho^{2k},\qquad \rho=\frac{\sqrt c-1}{\sqrt c+1},$$

where $c$ is the condition number of $D^{-1/2}AD^{-1/2}$ on the odd subspace.

## Comments on the setup

**"The collision matrix is symmetric and non-negative."** Label modes of nonzero frequency by $\lambda$, finite in number, in a volume $V$ with a uniform gradient $dT/dx$. Write

$$n_\lambda=n^0_\lambda+n^0_\lambda(n^0_\lambda+1)\varphi_\lambda,\qquad \varphi_\lambda=-F_\lambda\,dT/dx .$$

To first order $n_\lambda/(n_\lambda+1)=\exp(-\hbar\omega_\lambda/k_BT+\varphi_\lambda)$. Let process $i$ run forwards and backwards at the equal equilibrium rate $\Lambda_i$. Let the vector $u_i$ count $+1$ for each phonon removed and $-1$ for each created. The net forward rate is then $\Lambda_i(u_i,\varphi)$, with $(F,G)=\sum_\lambda F_\lambda G_\lambda$, so

$$A=\sum_i\Lambda_i\,u_iu_i^{T},\qquad (F,AF)=\sum_i\Lambda_i(u_i,F)^2\ge0 .$$

**"The conductivity is $(X,F)$."** Balancing drift against collisions gives $AF=X$ with $X_\lambda=v_\lambda\hbar\omega_\lambda n^0_\lambda(n^0_\lambda+1)/(k_BT^2)$, where $v_\lambda$ is the velocity along $x$. The heat current $V^{-1}\sum_\lambda\hbar\omega_\lambda v_\lambda(n_\lambda-n_\lambda^0)$ gives

$$\kappa=K_0(X,F),\qquad K_0=k_BT^2/V .$$

**"On the odd subspace."** Energy conservation means $(u_i,\omega)=0$, so $A\omega=0$ and $A$ is singular on the full space. BAs has the zinc blende structure (compiled by Kang 2019), which lacks an inversion centre, so the parity needed here comes from time reversal. Real force constants pair each mode at $\mathbf q$ with one at $-\mathbf q$ of equal frequency and opposite velocity, and pair each process with a reversed one of equal rate. Hence $A$ commutes with the reversal, $\omega$ is even and $X$ is odd. Take $D$ positive and equal on paired modes; the whole calculation then stays odd. The premise is that no nonzero odd $F$ satisfies $(u_i,F)=0$ for all $i$, which makes $A$ positive definite there.

**"Apply conjugate gradients."** Set $B=D^{-1/2}AD^{-1/2}$, $b=D^{-1/2}X\neq0$ and $y=D^{1/2}F$. Then $By=b$ and $\kappa_k=K_0(b,y_k)$. Start with $y_0=0$, $r_0=p_0=b$ and iterate

$$y_{j+1}=y_j+\alpha_jp_j,\quad r_{j+1}=r_j-\alpha_jBp_j,\quad p_{j+1}=r_{j+1}+\beta_jp_j,$$

$$\alpha_j=\frac{(r_j,r_j)}{(p_j,Bp_j)},\qquad \beta_j=\frac{(r_{j+1},r_{j+1})}{(r_j,r_j)},$$

until $r_j=0$.

*Claim:* $(r_i,r_j)=0$ and $(p_i,Bp_j)=0$ for $i\ne j$. Suppose this holds up to index $j$.

- Since $r_i=p_i-\beta_{i-1}p_{i-1}$ (and $r_0=p_0$), $(r_{j+1},r_i)=(r_j,r_i)-\alpha_j(Bp_j,r_i)$ vanishes for $i<j$. For $i=j$ it is $(r_j,r_j)-\alpha_j(p_j,Bp_j)=0$.
- Since $Bp_i=(r_i-r_{i+1})/\alpha_i$, $(p_{j+1},Bp_i)$ vanishes for $i<j$. For $i=j$ it is $-(r_{j+1},r_{j+1})/\alpha_j+\beta_j(p_j,Bp_j)=0$.

Let $\mathcal K_k=\mathrm{span}\{b,Bb,\dots,B^{k-1}b\}$. The residuals $r_0,\dots,r_{k-1}$ are nonzero, orthogonal and in $\mathcal K_k$, so they span it. Therefore $y_k\in\mathcal K_k$ and $r_k=b-By_k\perp\mathcal K_k$. Both routes start from this fact.

**"A small polynomial."** Let $a_-$ and $a_+$ be the extreme eigenvalues of $B$ on the odd subspace, $c=a_+/a_->1$ and $z=(c+1)/(c-1)$. With Chebyshev polynomials $T_n$ define

$$P_n(a)=\frac{1}{T_n(z)}\,T_n\!\left(\frac{a_++a_--2a}{a_+-a_-}\right).$$

Then $P_n(0)=1$ and $|P_n|\le1/T_n(z)$ on $[a_-,a_+]$. Because $z=(\rho+\rho^{-1})/2$,

$$T_n(z)=\tfrac12(\rho^n+\rho^{-n})\ge\tfrac12\rho^{-n}.$$

If $c=1$, $B$ is a multiple of the identity and the first step gives $\kappa$.

## Route 1: minimisation

**"The functional measures the conductivity."** Let $Q(y)=\frac12(y,By)-(b,y)$, which equals $\frac12(F,AF)-(X,F)$. Its gradient at $y_k$ is $-r_k\perp\mathcal K_k$, and $Q$ is convex, so $y_k$ minimises $Q$ over $\mathcal K_k$. Since $y_k\in\mathcal K_k$, $(r_k,y_k)=0$, that is $(y_k,By_k)=(b,y_k)$. Hence

$$Q(y_k)=-\tfrac12(b,y_k),\qquad \kappa_k=-2K_0\,Q(y_k).$$

**"It rises monotonically."** The spaces are nested, so the minimum cannot go up. If $r_k\ne0$, moving from $y_k$ along $r_k\in\mathcal K_{k+1}$ changes $Q$ at the initial slope $-(r_k,r_k)<0$, so $\kappa_{k+1}>\kappa_k$. Nonzero orthogonal residuals cannot outnumber the dimension, so some $r_m=0$ and $\kappa_m=\kappa$.

**"The error is squared."** With $y_*=B^{-1}b$ and $\|y\|_B^2=(y,By)$, completing the square gives $Q(y)=\frac12\|y-y_*\|_B^2-\frac12\|y_*\|_B^2$. Therefore

$$\frac{\kappa-\kappa_k}{\kappa}=\frac{\|y_*-y_k\|_B^2}{\|y_*\|_B^2}.$$

Every $y\in\mathcal K_k$ is $s(B)b$ with $s$ of degree at most $k-1$, so $y_*-y=p(B)y_*$ with $p(a)=1-a\,s(a)$. Every $p$ of degree at most $k$ with $p(0)=1$ arises this way. The minimiser does at least as well as the choice $p=P_k$:

$$\frac{\kappa-\kappa_k}{\kappa}\le\frac1{T_k(z)^2}=\frac{4}{(\rho^k+\rho^{-k})^2}\le4\rho^{2k}.$$

## Route 2: matching moments

**"The conductivity is a matrix element."** Let $v_j=r_{j-1}/|r_{j-1}|$ be the columns of $V_k$, and $J_k=V_k^TBV_k$. As $Bv_j\in\mathcal K_{j+1}$ and $J_k$ is symmetric, $J_k$ is tridiagonal, with diagonal $d_j$ and off-diagonal $\eta_j$. Put $y_k=V_kt$ into $V_k^T(b-By_k)=0$. This gives $t=|b|J_k^{-1}e_1$ and

$$\kappa_k=K_0|b|^2\,(J_k^{-1})_{11}.$$

**"It rises monotonically", again.** Let $\Delta_k=\det J_k$, $\Delta_0=1$, and let $M_k$ be the determinant of $J_k$ without its first row and column, with $M_1=1$, $M_0=0$. Both obey $f_{k+1}=d_{k+1}f_k-\eta_k^2f_{k-1}$ for $k\ge1$. Hence $M_{k+1}\Delta_k-M_k\Delta_{k+1}$ gains a factor $\eta_k^2$ at each step, starting from 1, and

$$(J_{k+1}^{-1})_{11}-(J_k^{-1})_{11}=\frac{\eta_1^2\cdots\eta_k^2}{\Delta_k\Delta_{k+1}}>0 .$$

The determinants are positive because $J_k$ inherits positive definiteness from $B$. If $\eta_k=0$, $B$ maps $\mathcal K_k$ into itself, so $r_k$ lies in $\mathcal K_k$ and is orthogonal to it: $r_k=0$ and $\kappa_k=\kappa$.

**"Degree $2k-1$ is reproduced."** For $j\le k-1$, $B^jb\in\mathcal K_k$, and induction gives $B^jb=|b|V_kJ_k^je_1$. For $i,j\le k-1$,

$$(B^ib,B\,B^jb)=|b|^2(J_k^{i+j+1})_{11}.$$

With the trivial zeroth moment, $(b,f(B)b)=|b|^2f(J_k)_{11}$ for every polynomial $f$ of degree at most $2k-1$.

**"Hence the bound."** Take $f(a)=[1-P_{2k}(a)]/a$, a polynomial of degree $2k-1$, and $\delta=1/T_{2k}(z)$. On $[a_-,a_+]$, which contains the eigenvalues of $J_k$ too, $(1-\delta)/a\le f(a)\le(1+\delta)/a$. So

$$(1-\delta)\kappa\le K_0(b,f(B)b)=K_0|b|^2f(J_k)_{11}\le(1+\delta)\kappa_k,$$

$$\frac{\kappa-\kappa_k}{\kappa}\le\frac{2\delta}{1+\delta}\le2\delta\le4\rho^{2k}.$$

Since $T_{2k}=2T_k^2-1$, the middle term $2\delta/(1+\delta)$ equals $1/T_k(z)^2$, the intermediate bound of Route 1.

## What each route assumes

- **Both:** finitely many modes, linear response, $A$ symmetric and positive definite on the odd subspace, $D$ positive and even, the start $F=0$, arithmetic without rounding, and the polynomial $P_n$.
- **Route 1:** the convex functional $Q$. It compares the iterate with other trial vectors and uses a polynomial of degree $k$.
- **Route 2:** the tridiagonal form and the matching of moments. It compares two spectral averages, minimises no functional, and uses a polynomial of degree $2k$.

## A case small enough to check

**"Take a model crystal."** Ten modes $j=\pm1,\dots,\pm5$ have energies $|j|\varepsilon$, equal speeds and velocities with the sign of $j$. The temperature is 300 K and $\varepsilon$ is an assumed 10 meV. The processes $1+2\leftrightarrow3$, $1+3\leftrightarrow4$, $1+4\leftrightarrow5$, $2+3\leftrightarrow5$ and their mirror images have the assumed form $\Lambda=Wn^0_an^0_b(n^0_c+1)$. These alone leave the odd vector $F_j=j$ undamped. Elastic backscattering $j\leftrightarrow-j$ with $\Lambda=gWn^0_j(n^0_j+1)$ and an assumed $g=$ 0.5 damps it. The common rate $W$ cancels from $\kappa_k/\kappa$.

With $D$ the diagonal of $A$, the model has $c=$ 10.3 and $\rho=$ 0.525:

| $k$ | $1-\kappa_k/\kappa$ | $1/T_k(z)^2$ | $4\rho^{2k}$ |
|---|---|---|---|
| 1 | 0.645 | 0.677 | 1.10 |
| 2 | 0.110 | 0.262 | 0.303 |
| 3 | 0.00861 | 0.0800 | 0.0833 |
| 4 | 2.32 × 10⁻⁴ | 0.0227 | 0.0229 |

The odd subspace has dimension five, and the fifth step gives $\kappa$.

**"How many steps suffice?"** For a relative error below $\tau$, the bound asks for $k>\ln(4/\tau)/[2\ln(1/\rho)]$. With this $\rho$ and $\tau=$ 1 %, $k=$ 5 suffices.